# Etching silica by bifluoride attack on adsorbed HF: rate and order, part 2

The problem is how the etch rate of silicon dioxide changes when HF is added to a bath that also contains bifluoride, \(\mathrm{HF_2^-}\). Let \(h\) and \(b\) be the concentrations of molecular HF and bifluoride next to the surface, \(f=[\mathrm{F^-}]\) and \(H=[\mathrm{H^+}]\), all in mol/L. Activities are replaced by concentrations for now.

The oxide exposes \(N_s\) silicon sites per unit area, and a fraction \(\theta\) of them hold one adsorbed HF. Bifluoride attacks an occupied site at the rate \(kb\), which removes one silicon and exposes a bare site. Adsorbed HF desorbs at the rate \(k_d\). Desorption is fast compared with attack unless stated otherwise, so that

\[
\theta=\frac{Kh}{1+Kh},\qquad R=kb\theta,\qquad v=\Omega N_sR .
\]

This coverage is Langmuir's. Here \(K\) is the adsorption constant, \(R\) the number of removals per site and second, \(v\) the velocity of the surface, \(\Omega\) the oxide volume per silicon and \(N_A\) the Avogadro constant. One removal per site lowers the surface by \(\Omega N_s=0.2268\) nm.

The solution obeys

\[
K_1=\frac{[\mathrm{H^+}][\mathrm{F^-}]}{h},\qquad
K_2=\frac{b}{h[\mathrm{F^-}]},
\]

with \(K_1=7.0\times10^{-4}\) mol/L and \(K_2=4.0\) L/mol. Hence \(f=K_1h/H\) and \(b=K_1K_2h^2/H\).

The order \(n\) is the slope of \(\ln R\) against \(\ln h\) along a series of baths. With \(s=d\ln b/d\ln h\),

\[
n_{\rm path}=(1-\theta)+s .
\]

This gives \(1-\theta\) at fixed \(b\), \(2-\theta\) at fixed \(f\) and \(3-\theta\) at fixed pH. Between two baths with the same \(b\), the mean order is

\[
\bar n=1-\frac{\ln[(1+Kh_2)/(1+Kh_1)]}{\ln(h_2/h_1)} .
\]

For finite desorption speed, \(\kappa=kb/k_d\), \(\theta=Kh/(1+Kh+\kappa)\) and \(\chi=\kappa/(1+Kh+\kappa)\). The order in \(h\) at fixed \(b\) is still \(1-\theta\), and the order in \(b\) at fixed \(h\) is \(1-\chi\). A reciprocal plot, \(1/R\) against \(1/h\) at fixed \(b\), is then still straight, but its intercept divided by its slope is \(K/(1+\kappa)\) instead of \(K\). The velocity for this case was also checked by a random simulation of site events.

### Adding HF at fixed ammonium fluoride

A practical path keeps the concentration \(C_s\) of ammonium fluoride fixed and adds HF. In these acid baths the hydroxide ion and the loss of a proton by ammonium are neglected. Charge balance then reads

\[
C_s+H=f+b=f(1+K_2h).
\]

Define two fractions, each between zero and one:

\[
\phi=\frac{K_2h}{1+K_2h},\qquad q=\frac{H}{C_s+H}.
\]

Here \(\phi\) is the bifluoride share of the two anions, and \(q\) is the proton share of the positive charge. Take the logarithmic derivative of the charge balance with respect to \(h\). The left side gives \(q\,d\ln H/d\ln h\), and the right side gives \(d\ln f/d\ln h+\phi\). Since \(f=K_1h/H\), \(d\ln f/d\ln h=1-d\ln H/d\ln h\). Thus

\[
(1+q)\frac{d\ln H}{d\ln h}=1+\phi .
\]

From \(b=K_1K_2h^2/H\) it follows that

\[
s=2-\frac{1+\phi}{1+q},\qquad
n=3-\theta-\frac{1+\phi}{1+q}.
\]

Without salt, \(q=1\) and

\[
n=\frac52-\theta-\frac{\phi}{2}.
\]

For HF in water alone, both \(\theta\) and \(\phi\) rise with \(h\), so this order falls from 5/2 in the dilute limit towards 1 in the concentrated limit of the model. It stays above one although the surface saturates. With much salt, \(q\to0\) and \(n\to2-\theta-\phi\). This falls below one as HF is added, because the salt then limits the amount of bifluoride while the surface fills. The fall lasts only while \(H\ll C_s\). Since \(H(C_s+H)=K_1h(1+K_2h)\), continued addition of HF drives \(q\) towards one, and at any fixed \(C_s\) the order finally tends to 1. With \(K=1\) L/mol and less than about 0.12 mol/L of salt, it approaches 1 from above, as it does without salt. With more salt it first passes through a minimum below one. This minimum is about 0.7 for \(C_s=0.236\) mol/L and about 0.3 for \(C_s=1\) mol/L.

The no-salt formula was tested at a total fluoride of 1.0 mol/L by solving the mass and charge balances numerically. The solution has \(h=0.904\), \(b=0.0423\) and \(H=0.0540\) mol/L, with \(\theta=0.475\) and \(\phi=0.783\). The formula gives \(2.5-0.475-0.392=1.63\), and the numerical slope is also 1.63. Solutions of the same total fluoride gave 2.77 at \(H=0.001\) mol/L and 1.60 at \(f=0.05\) mol/L, in agreement with \(3-\theta\) and \(2-\theta\).

### A series that isolates the surface

To measure \(1-\theta\) directly, \(b\) must stay fixed while \(h\) changes. The two equilibria prescribe the other concentrations:

\[
f=\frac{b}{K_2h},\qquad H=\frac{K_1h}{f}.
\]

Let \(C_a\) be the formal concentration of HF, meaning the amount weighed in. Counting fluorine atoms gives \(C_a+C_s=h+f+2b\), since bifluoride contains two. Charge balance gives \(C_s=f+b-H\). Subtraction leaves

\[
C_a=h+b+H .
\]

For \(b=0.2\) and \(h=1.0\) mol/L, \(f=0.2/4.0=0.050\) and \(H=7.0\times10^{-4}/0.050=0.014\) mol/L. The recipe is therefore \(C_a=1.214\) and \(C_s=0.236\) mol/L.

With \(K=1.0\) L/mol and \(k=20\) L/(mol s), half the sites are occupied in this bath. The turnover is \(20\times0.2\times0.5=2.0\) 1/s, and the velocity is \(0.2268\times2.0\times60=27.2\) nm/min. The whole series is as follows, with concentrations in mol/L and \(v\) in nm/min:

| \(h\) | \(C_a\) | \(C_s\) | \(\theta\) | \(1-\theta\) | \(v\) |
|---|---|---|---|---|---|
| 0.2 | 0.401 | 0.449 | 0.167 | 0.833 | 9.07 |
| 0.5 | 0.704 | 0.297 | 0.333 | 0.667 | 18.1 |
| 1.0 | 1.214 | 0.236 | 0.500 | 0.500 | 27.2 |
| 2.0 | 2.256 | 0.169 | 0.667 | 0.333 | 36.3 |
| 3.0 | 3.326 | 0.091 | 0.750 | 0.250 | 40.8 |

The mean order from first to last bath is

\[
\bar n=1-\frac{\ln(4.0/1.2)}{\ln15}=1-\frac{1.204}{2.708}=0.555 .
\]

The salt has to be reduced as HF is added. If it were kept at the value of the third bath, the local order there would differ. With \(\phi=0.8\) and \(q=0.014/0.250=0.056\),

\[
n=3-0.5-\frac{1.8}{1.056}=0.80,
\]

instead of 0.50. The surface is the same in both cases. The difference is the bifluoride formed by the added HF.

### Two solution effects that mislead

Bifluoride can bind another HF to form \(\mathrm{H_2F_3^-}\), with a constant \(K_3\). Suppose that this larger ion does not attack. If \(B=b+[\mathrm{H_2F_3^-}]=b(1+K_3h)\) is held fixed, then \(b=B/(1+K_3h)\), and an unsaturated surface etches at

\[
R=kbKh=kKB\,\frac{h}{1+K_3h}.
\]

This has the same dependence on \(h\) as Langmuir's law, with \(K_3\) in the place of \(K\). A falling order, or a straight reciprocal plot, therefore cannot by itself distinguish filled sites from a loss of free bifluoride. The composition of the solution has to be established separately.

The opposite error arises if a second molecule of HF can also attack an occupied site, with constant \(k_m\). Then

\[
R=\theta(kb+k_mh),\qquad
n=1-\theta+\frac{k_mh}{kb+k_mh}
\]

at fixed \(b\). The added term raises the order and can hide saturation. In this extended model, a plot of \(R\) against \(b\) at fixed \(h\) reveals the second route, because it has the intercept \(\theta k_mh\) at \(b=0\).

### The size of what was left out

The table gives the change in rate at the two ends of the series, relative to the basic model, and the resulting mean order. The recipes are held fixed, and the order is calculated with the intended values of \(h\), as an experimenter would do. Each effect is taken alone.

| Effect | First bath | Last bath | \(\bar n\) |
|---|---|---|---|
| Ionic activities | −0.2 % | +22 % | 0.63 |
| Inert \(\mathrm{H_2F_3^-}\) | −15 % | −45 % | 0.39 |
| Attack by second HF | +2 % | +30 % | 0.645 |
| Bifluoride blocks sites | −14 % | −5 % | 0.59 |
| Spread of site energies | +23 % | −5 % | 0.46 |
| Diffusion film | −0.3 % | −1.2 % | 0.55 |
| Last bath 1 K warmer | 0 | +5 % | 0.57 |
| Slow desorption | −5 % | −1.6 % | 0.57 |

**Activities.** If \(\gamma\) is the activity coefficient of a singly charged ion, and that of molecular HF is taken as one, the constant for concentrations becomes \(K_1/\gamma^2\). The constant \(K_2\) is unchanged, because one such ion stands on each side of its reaction. The Davies equation, with the coefficient 0.3 on its linear term, supplied \(\gamma\). The entry for the last bath depends on this choice: a coefficient of 0.2 gives +25 % and a mean order of 0.64, and leaving the term out gives +31 % and 0.66. The first bath contains 0.00056 mol/L of protons beside 0.449 mol/L of ammonium, so stronger dissociation hardly changes the anion total. In the last bath the basic model has 0.126 mol/L of protons beside 0.091 mol/L of ammonium, and stronger dissociation adds anions noticeably.

**Rival species.** The estimates use the trial values \(K_3=0.5\) L/mol and \(k_m/k=0.02\). In the last bath the molecular route adds \(0.02\times3.0/0.2=30\,\%\). These two entries displace the order by 0.16 downwards and 0.09 upwards. They are the largest shifts in each direction in the table, but this ranking rests on the trial values, and the activity shift is of the same size as the upward one.

**Blocking.** If bifluoride occupies sites with the same constant \(K\) and makes them inactive, the active coverage is \(Kh/(1+Kh+Kb)\). In the first bath the loss is \(0.2/1.4=14\,\%\).

**Unequal sites.** The table assumes a Gaussian spread of \(\ln K\) with standard deviation one, which corresponds to an energy spread of one \(k_BT\), and a fixed population of exposed sites. Since \(d\theta/d\ln h=\theta(1-\theta)\) for each site, the order is

\[
n=\frac{\langle\theta\rangle-\langle\theta^2\rangle}{\langle\theta\rangle}
=1-\langle\theta\rangle-\frac{\mathrm{Var}\,\theta}{\langle\theta\rangle},
\]

which is below one minus the mean coverage.

The fixed population matters. If each removal instead exposes a site with a newly drawn \(K\), waiting times must be averaged:

\[
\frac1R=\frac1{kb}\left(1+\frac{\langle1/K\rangle}{h}\right).
\]

This is again Langmuir's form, with \(K_{\rm eff}=1/\langle1/K\rangle=e^{-1/2}K=0.61\) L/mol. The mean order is then about 0.66 instead of 0.46. The same spread of energies can thus shift the order either way, depending on how etching renews the sites.

**Transport.** Dissolution can be written

\[
\mathrm{SiO_2+3HF_2^-+H^+\rightarrow SiF_6^{2-}+2H_2O}.
\]

As a crude estimate, let all the fluorine arrive as bifluoride through a film of thickness \(\delta\), with diffusivity \(D_b\). If \(b_s\) is the concentration at the surface, equating supply to consumption gives

\[
\frac{D_b(b-b_s)}{\delta}=\frac{3N_sk\theta b_s}{N_A},
\qquad
\frac{b_s}{b}=\left(1+\frac{3N_sk\theta\delta}{N_AD_b}\right)^{-1},
\]

with \(b\) in mol/m³ and \(k\) in m³/(mol s). For rough values of 50 µm and \(1.5\times10^{-5}\) cm²/s, this estimate, which leaves out the re-formation of bifluoride from HF and fluoride inside the film, gives a depletion of about 1 % in the last bath. A much thicker unstirred layer would raise it in proportion while it remains small.

**Temperature and desorption.** A rough barrier of 0.35 eV gives 5 % per kelvin near room temperature. The slow-desorption entry uses \(k_d=63.3\) 1/s, the value that makes the Langmuir rate 5 % too high, relative to itself, in the first bath.

### The model beside a real bath

Thermal oxide in dilute buffered HF near room temperature etches at roughly tens of nm/min, the range of the series. That agreement is by choice, because \(k\) was selected to give such rates. The value of \(K\) is likewise a round parameter and not a measured adsorption constant. For HF in water at 1.0 mol/L, about 2 % by weight, the same parameters give

\[
v=54.4\times\frac{0.0423}{0.2}\times0.475=5.5\ \text{nm/min},
\]

where 54.4 nm/min is the full-coverage rate at \(b=0.2\) mol/L. Real thermal oxide etches at roughly 10 nm/min in such a solution, so the model is low by about a factor of two. A missing molecular route would act in the right direction, but with unfitted constants this remains a conjecture. Real baths also depart from ideal solution behaviour, which moves the last rate of the series by 20 to 30 % in the estimates above. The same Davies correction raises the rate for 1.0 mol/L HF from 5.5 to about 6.5 nm/min and so closes part of the gap.

For a process calculation with this rate law, the bath composition should be solved first, and the rate then evaluated from \(h\) and \(b\) separately, with constants fitted to rates measured on the same kind of oxide and in the same range of baths. A single exponent is a local substitute. It can be used near the bath where it was measured, for changes made along the same path and at the same temperature. The numerical output gives the series and the estimates to further digits.

## Calculated quantities

```
K = 1.0 L/mol, k = 20 L/(mol s), T = 298.15 K
K1 = 7.0e-04 mol/L, K2 = 4.0 L/mol
site density = 5.0 per nm^2
oxide density = 2.2 g/cm^3
molar mass of SiO2 = 60.084 g/mol
oxide volume per Si = 0.04535 nm^3
depth per removal per site = 0.2268 nm
Finite-desorption test: kd = 15 1/s, h = 1.0, b = 0.2 mol/L
  kappa = 0.2667, theta = 0.4412, chi = 0.1176
  order in HF = 0.5588, order in HF2- = 0.8824
  K read from reciprocal plot = 0.7895 L/mol
  velocity: formula 24.01, simulated 24.06 nm/min
Bath series at HF2- = 0.2 mol/L (concentrations in mol/L)
  h | formal HF | NH4F | H+ | theta | order | nm/min
  0.2 | 0.4006 | 0.4494 | 0.00056 | 0.1667 | 0.8333 | 9.07
  0.5 | 0.7035 | 0.2965 | 0.00350 | 0.3333 | 0.6667 | 18.14
  1.0 | 1.2140 | 0.2360 | 0.01400 | 0.5000 | 0.5000 | 27.21
  2.0 | 2.2560 | 0.1690 | 0.05600 | 0.6667 | 0.3333 | 36.28
  3.0 | 3.3260 | 0.0907 | 0.12600 | 0.7500 | 0.2500 | 40.82
plateau rate at full coverage = 54.42 nm/min
mean order over the series = 0.5554
Other paths, total fluoride 1.0 mol/L
  HF in water: h = 0.9037, HF2- = 0.04232, H+ = 0.05403 mol/L
  HF in water: theta = 0.4747, phi = 0.7833
  HF in water: order in h = 1.6337, in formal HF = 1.6357
  fixed H+ 0.001 mol/L: h = 0.2972 mol/L, order = 2.7709
  fixed F- 0.05 mol/L: h = 0.6786 mol/L, order = 1.5957
Trial values: H2F3- constant 0.5 L/mol, k_HF/k = 0.02
  film 50 um, diffusivity 1.5e-05 cm^2/s, barrier 0.35 eV
least kd for 5 % error at h = 0.2 mol/L: 63.3 1/s
Neglected effect: rate change first bath, last bath; mean order
  ionic activities (Davies): -0.2 %, +22.0 %; 0.630
  inert H2F3-: -14.9 %, -45.2 %; 0.393
  attack by second HF: +2.0 %, +30.0 %; 0.645
  bifluoride blocks sites: -14.3 %, -4.8 %; 0.594
  energy spread of 1 kT: +23.4 %, -4.8 %; 0.460
  diffusion film: -0.3 %, -1.2 %; 0.552
  last bath 1 K warmer: +0.0 %, +4.7 %; 0.572
  desorption at its least value: -5.0 %, -1.6 %; 0.569
```
